# The exchange-correlation term in the density-functional energy current: a numerical check

```python
"""
Result under test: for E_xc = integral f(n, grad n), the explicit XC part of
the adiabatic density-functional energy current is
    J_xc = - integral ndot * df/d(grad n) = -2 integral ndot * f_sigma * grad n,
which is zero for LDA and generally nonzero for a GGA.
n: electron density; ndot: its time derivative; sigma = |grad n|^2;
f: XC energy per volume; f_sigma = df/dsigma; v_xc: functional derivative.
Hartree atomic units are used internally; printed units are stated.
Part A: self-consistent 1D Kohn-Sham model, full electronic current.
Part B: libxc functionals on a periodic, fcc-Al-like model density.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf.dft import libxc

# ---------- Part A: complete current in a 1D Kohn-Sham model ----------
points, spacing = 121, 0.2
z = spacing * (np.arange(points) - (points - 1) / 2)
index_gap = np.arange(points)[:, None] - np.arange(points)[None, :]
parity = np.where(index_gap % 2 == 0, 1.0, -1.0)
safe_gap = np.where(index_gap == 0, 1, index_gap)
derivative = np.where(index_gap == 0, 0.0, parity / (spacing * safe_gap))
kinetic = np.where(index_gap == 0, np.pi**2 / (6 * spacing**2),
                   parity / (spacing**2 * safe_gap.astype(float)**2))
repulsion = 1 / np.sqrt((z[:, None] - z[None, :])**2 + 1)


def model_xc(n, strength):
    """Smooth test functional: f, df/d(n'), and v_xc."""
    slope = derivative @ n
    sigma = slope**2
    f = -0.7 * n**(4 / 3) + strength * n * sigma / (1 + sigma)
    f_n = -0.7 * 4 / 3 * n**(1 / 3) + strength * sigma / (1 + sigma)
    f_slope = 2 * slope * strength * n / (1 + sigma)**2
    return f, f_slope, f_n - derivative @ f_slope


def ground_state(well_position, strength, n_start=None):
    """Four electrons in a fixed trap plus a movable well."""
    v_ext = 0.125 * z**2 - np.exp(-(z - well_position)**2 / 2)
    n = n_start
    if n is None:
        n = np.exp(-z**2 / 4)
        n *= 4 / (spacing * n.sum())
    converged = False
    for _ in range(600):
        v_h = spacing * repulsion @ n
        f, f_slope, v_xc = model_xc(n, strength)
        ham = kinetic + np.diag(v_ext + v_h + v_xc)
        eps, phi = eigh(ham, subset_by_index=[0, 1])
        phi = phi / np.sqrt(spacing)
        n_new = 2 * np.sum(phi**2, axis=1)
        change = np.max(np.abs(n_new - n))
        if change < 1e-11:
            converged = True
            break
        n = n + 0.25 * (n_new - n)
    assert converged, "self-consistency not reached"
    band = 2 * np.sum(phi * (ham @ phi), axis=1)
    energy_density = band - 0.5 * n * v_h - n * v_xc + f
    return dict(n=n, v_h=v_h, v_ext=v_ext, ham=ham, eps=eps, phi=phi,
                f_slope=f_slope, moment=spacing * np.sum(z * energy_density))


def full_current(strength):
    """Differentiated energy moment, and the derived terms (well speed 1)."""
    step = 1e-3
    mid = ground_state(0.7, strength)
    plus = ground_state(0.7 + step, strength, mid["n"])
    minus = ground_state(0.7 - step, strength, mid["n"])
    for state in (plus, minus):
        state["phi"] = state["phi"] * np.sign(
            np.sum(state["phi"] * mid["phi"], axis=0))
    rate = {key: (plus[key] - minus[key]) / (2 * step)
            for key in ("n", "v_h", "v_ext", "phi", "moment")}
    phi, phi_dot = mid["phi"], rate["phi"]
    orbital = 2 * spacing * np.sum(
        z[:, None] * phi * (mid["ham"] @ phi_dot + mid["eps"] * phi_dot))
    hartree = 0.5 * spacing * np.sum(
        z * (mid["n"] * rate["v_h"] - rate["n"] * mid["v_h"]))
    external = spacing * np.sum(z * mid["n"] * rate["v_ext"])
    xc_term = -spacing * np.sum(rate["n"] * mid["f_slope"])
    return rate["moment"], orbital, hartree, external, xc_term


lda_model = full_current(0.0)
gga_model = full_current(0.3)
lda_error = lda_model[0] - sum(lda_model[1:4])
gga_error = gga_model[0] - sum(gga_model[1:5])
# Tolerance: second-order finite differences with step 1e-3.
assert abs(lda_error) < 2e-6
assert abs(gga_error) < 2e-6
assert abs(gga_model[4]) > 2e-4  # omission of the term would be detected

# ---------- Part B: periodic fcc-Al-like density ----------
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
time_ps = const.physical_constants["atomic unit of time"][0] * 1e12
speed_si = const.physical_constants["atomic unit of velocity"][0]
current_unit = hartree_ev * bohr_nm / time_ps  # eV nm/ps

lattice_nm, cloud_nm, amplitude_nm = 0.405, 0.085, 0.010
sound_si, temperature, mass_u, valence = 6400.0, 300.0, 26.98, 3.0
layers = 8
layer_gap = lattice_nm / bohr_nm / 2
side = lattice_nm / bohr_nm / np.sqrt(2)
length = layers * layer_gap
volume = length * side**2
cloud = cloud_nm / bohr_nm
amplitude = amplitude_nm / bohr_nm
mass = mass_u * const.atomic_mass / const.m_e
sound = sound_si / speed_si
wave_number = 2 * np.pi / length
omega = 2 * sound / layer_gap * np.sin(wave_number * layer_gap / 2)
group_speed = sound * np.cos(wave_number * layer_gap / 2)
sites = layer_gap * np.arange(layers)

LDA = "LDA,VWN"
PBE = "GGA_X_PBE,GGA_C_PBE"
PBE_X = "GGA_X_PBE,"
PBE_C = ",GGA_C_PBE"
PBESOL = "GGA_X_PBE_SOL,GGA_C_PBE_SOL"
COARSE, FINE = (96, 16, 16), (128, 24, 24)


def wave_vectors(mesh):
    gx = 2 * np.pi * np.fft.fftfreq(mesh[0], length / mesh[0])
    gy = 2 * np.pi * np.fft.fftfreq(mesh[1], side / mesh[1])
    gz = 2 * np.pi * np.fft.fftfreq(mesh[2], side / mesh[2])
    return gx[:, None, None], gy[None, :, None], gz[None, None, :]


def gradient(field):
    transform = np.fft.fftn(field)
    return np.array([np.fft.ifftn(1j * g * transform).real
                     for g in wave_vectors(field.shape)])


def moving_density(shift, velocity, mesh=COARSE, clouds=((valence, cloud),)):
    """Density and its rate for rigid Gaussian clouds moving along x."""
    gx, gy, gz = wave_vectors(mesh)
    g_squared = gx**2 + gy**2 + gz**2
    form = sum(q * np.exp(-g_squared * w**2 / 2) for q, w in clouds)
    n_g = np.zeros(mesh, complex)
    rate_g = np.zeros(mesh, complex)
    for layer in range(layers):
        lateral = (layer % 2) * side / 2
        term = form * np.exp(-1j * (gx * (sites[layer] + shift[layer])
                                    + (gy + gz) * lateral))
        n_g += term
        rate_g += -1j * gx * velocity[layer] * term
    scale = np.prod(mesh) / volume
    return np.fft.ifftn(n_g).real * scale, np.fft.ifftn(rate_g).real * scale


def evaluate_xc(code, n, grad):
    """XC energy per volume and its derivative with respect to sigma."""
    flat = np.ascontiguousarray(n.ravel())
    if code == LDA:
        exc = libxc.eval_xc(code, flat, spin=0, deriv=1)[0]
        return (flat * exc).reshape(n.shape), np.zeros(n.shape)
    rho = np.vstack([flat, grad.reshape(3, -1)])
    exc, vxc = libxc.eval_xc(code, rho, spin=0, deriv=1)[:2]
    return (flat * exc).reshape(n.shape), np.asarray(vxc[1]).reshape(n.shape)


def xc_current(code, n, n_dot, weight=1.0):
    grad = gradient(n)
    f_sigma = evaluate_xc(code, n, grad)[1]
    return -2 * volume / n.size * np.sum(weight * n_dot * f_sigma * grad[0])


def travelling(size, phase=0.0):
    angle = wave_number * sites - phase
    return size * np.cos(angle), size * omega * np.sin(angle)


density, density_rate = moving_density(*travelling(amplitude))
assert density.min() > 0

# Energies alone give the left side; v_xc enters as a directional derivative.
x_grid = (np.arange(COARSE[0]) * length / COARSE[0])[:, None, None]
chi = np.cos(wave_number * x_grid)
chi_slope = -wave_number * np.sin(wave_number * x_grid)


def weighted_energy(code, n, weight):
    return volume / n.size * np.sum(
        weight * evaluate_xc(code, n, gradient(n))[0])


def energy_balance(code, step=2.0):
    change = step * density_rate
    density_part = (weighted_energy(code, density + change, chi)
                    - weighted_energy(code, density - change, chi))
    potential_part = (weighted_energy(code, density + chi * change, 1.0)
                      - weighted_energy(code, density - chi * change, 1.0))
    return (density_part - potential_part) / (2 * step)


balance = {code: energy_balance(code) for code in (LDA, PBE, PBESOL)}
predicted = {code: xc_current(code, density, density_rate, chi_slope)
             for code in (PBE, PBESOL)}
for code in (PBE, PBESOL):
    assert abs(balance[code] - predicted[code]) < 1e-3 * abs(predicted[code])
assert abs(balance[LDA]) < 1e-3 * abs(balance[PBE])

# Weak gradients: compare exchange and correlation coefficients.
n_test = np.array([0.01, 0.027, 0.1])
grad_test = np.zeros((3, 3))
grad_test[0] = 0.01 * 2 * (3 * np.pi**2)**(1 / 3) * n_test**(4 / 3)
weak_x = evaluate_xc(PBE_X, n_test, grad_test)[1]
weak_pbe = evaluate_xc(PBE, n_test, grad_test)[1] / weak_x
weak_sol = (evaluate_xc(PBESOL, n_test, grad_test)[1]
            / evaluate_xc("GGA_X_PBE_SOL,", n_test, grad_test)[1])
assert np.max(np.abs(weak_pbe)) < 1e-3
assert np.min(np.abs(weak_sol)) > 0.05

# Currents of the travelling wave and symmetry tests.
result = {code: xc_current(code, density, density_rate)
          for code in (PBE, PBE_X, PBE_C, PBESOL)}
fine_result = {code: xc_current(
    code, *moving_density(*travelling(amplitude), mesh=FINE))
    for code in (PBE, PBESOL)}
for code in (PBE, PBESOL):
    assert abs(fine_result[code] - result[code]) < 1e-3 * abs(result[code])

shift, velocity = travelling(amplitude)
still = np.zeros(layers)
top_speed = amplitude * omega
rigid = xc_current(PBE, *moving_density(still, np.full(layers, top_speed)))
undisplaced = xc_current(PBE, *moving_density(still, velocity))
in_phase = xc_current(PBE, *moving_density(shift, omega * shift))
later = xc_current(PBE, *moving_density(*travelling(amplitude, 0.3)))
assert abs(undisplaced) < 1e-8 * abs(rigid)
assert abs(in_phase) < 1e-3 * abs(result[PBE])
assert abs(later - result[PBE]) < 1e-3 * abs(result[PBE])

quarter = xc_current(PBE, *moving_density(*travelling(amplitude / 4)))
eighth = xc_current(PBE, *moving_density(*travelling(amplitude / 8)))
assert abs(quarter / eighth - 4) < 0.08  # higher powers of amplitude remain
amplitude_effect = result[PBE] / (16 * quarter) - 1

# Mechanical current: direct bond sum against energy times group speed.
spring = mass * sound**2 / layer_gap**2
bond_sum = -layer_gap * spring * np.sum(
    (np.roll(shift, -1) - shift) * (np.roll(velocity, -1) + velocity) / 2)
wave_energy = layers * mass * (amplitude * omega)**2 / 2
mechanical = wave_energy * group_speed
assert abs(bond_sum / mechanical - 1) < 1e-10

# Sizes of effects outside the model.
narrow, wide = [xc_current(PBE, *moving_density(
    shift, velocity, clouds=((valence, factor * cloud),)))
    for factor in (0.9, 1.1)]
core_nm, core_charge = 0.040, 1.0
with_core = xc_current(PBE, *moving_density(
    shift, velocity, mesh=FINE,
    clouds=((valence, cloud), (core_charge, core_nm / bohr_nm))))
mean_density = layers * valence / volume
fermi_ev = 0.5 * (3 * np.pi**2 * mean_density)**(2 / 3) * hartree_ev
thermal_ev = const.k * temperature / const.e
phonon_ev = omega * hartree_ev
reduced_gradient = (np.sqrt(np.sum(gradient(density)**2, axis=0))
                    / (2 * (3 * np.pi**2)**(1 / 3) * density**(4 / 3)))
flux_si = (result[PBE] * current_unit * const.e * 1e3
           / (volume * bohr_nm**3 * 1e-27))

print("1D Kohn-Sham model, atomic units, well speed 1")
for name, row, error in (("LDA-like", lda_model, lda_error),
                         ("GGA-like", gga_model, gga_error)):
    print(f"{name}: d(moment)/dt = {row[0]:.6f}")
    print(f"  orbital {row[1]:.6f}, Hartree {row[2]:.6f}")
    print(f"  external {row[3]:.6f}, explicit XC {row[4]:.6f}")
    print(f"  closure error = {error:.1e}")
print("fcc-Al-like model inputs (rough material values)")
print(f"lattice constant = {lattice_nm:.3f} nm")
print(f"cloud width = {cloud_nm:.3f} nm; electrons/atom = {valence:.0f}")
print(f"amplitude = {amplitude_nm:.3f} nm; layers = {layers}")
print(f"sound speed = {sound_si:.0f} m/s; mass = {mass_u:.2f} u")
print(f"wavelength = {length * bohr_nm:.3f} nm")
print(f"cell volume = {volume * bohr_nm**3:.5f} nm^3")
print(f"frequency = {omega / (2 * np.pi * time_ps):.3f} THz")
print(f"peak atom speed = {top_speed * speed_si:.1f} m/s")
print(f"group speed = {group_speed * speed_si:.0f} m/s")
print(f"density range = {density.min() / bohr_nm**3:.1f} to "
      f"{density.max() / bohr_nm**3:.1f} nm^-3")
print(f"largest reduced gradient s = {reduced_gradient.max():.3f}")
print("Weighted XC energy balance, eV/ps")
rate_unit = hartree_ev / time_ps
print(f"LDA from energies = {balance[LDA] * rate_unit:.2e}")
for name, code in (("PBE", PBE), ("PBEsol", PBESOL)):
    print(f"{name} from energies = {balance[code] * rate_unit:.6e}")
    print(f"{name} from formula  = {predicted[code] * rate_unit:.6e}")
print("Weak-gradient f_sigma: total/exchange at s = 0.01")
print(f"PBE largest magnitude = {np.max(np.abs(weak_pbe)):.1e}")
print(f"PBEsol range = {weak_sol.min():.4f} to {weak_sol.max():.4f}")
print("Explicit XC current of the wave, eV nm/ps per cell")
for name, code in (("PBE", PBE), ("PBE exchange", PBE_X),
                   ("PBE correlation", PBE_C), ("PBEsol", PBESOL)):
    print(f"{name} = {result[code] * current_unit:.5e}")
print(f"PBE flux density = {flux_si:.4e} W/m^2")
for name, code in (("PBE", PBE), ("PBEsol", PBESOL)):
    mesh_shift = fine_result[code] / result[code] - 1
    print(f"{name} relative mesh shift = {mesh_shift:.1e}")
print(f"mechanical current = {mechanical * current_unit:.5f} eV nm/ps")
print(f"PBE/mechanical = {100 * result[PBE] / mechanical:.4f} %")
print(f"PBEsol/mechanical = {100 * result[PBESOL] / mechanical:.4f} %")
print(f"rigid drift at peak speed, PBE = {rigid * current_unit:.4e} eV nm/ps")
print(f"undisplaced/rigid = {undisplaced / rigid:.1e}")
print(f"in-phase pattern/wave = {in_phase / result[PBE]:.1e}")
print("Model limits: PBE current relative to the value above")
print(f"cloud width -10% = {narrow / result[PBE]:.3f}; "
      f"+10% = {wide / result[PBE]:.3f}")
print(f"partial core ({core_charge:.0f} e, {core_nm:.3f} nm), gradient part = "
      f"{with_core / result[PBE]:.3f}")
print(f"finite-amplitude correction = {100 * amplitude_effect:.2f} %")
print(f"Fermi energy = {fermi_ev:.2f} eV; kT/E_F = {thermal_ev / fermi_ev:.5f}")
print(f"phonon energy/kT at {temperature:.0f} K = {phonon_ev / thermal_ev:.3f}")
print("no test failed")
```

It prints:

```
1D Kohn-Sham model, atomic units, well speed 1
LDA-like: d(moment)/dt = -0.294151
  orbital 1.832740, Hartree -0.674920
  external -1.451971, explicit XC -0.000000
  closure error = 3.6e-07
GGA-like: d(moment)/dt = -0.113125
  orbital 1.956320, Hartree -0.680240
  external -1.449472, explicit XC 0.060267
  closure error = 9.9e-08
fcc-Al-like model inputs (rough material values)
lattice constant = 0.405 nm
cloud width = 0.085 nm; electrons/atom = 3
amplitude = 0.010 nm; layers = 8
sound speed = 6400 m/s; mass = 26.98 u
wavelength = 1.620 nm
cell volume = 0.13286 nm^3
frequency = 3.850 THz
peak atom speed = 241.9 m/s
group speed = 5913 m/s
density range = 102.7 to 324.8 nm^-3
largest reduced gradient s = 0.264
Weighted XC energy balance, eV/ps
LDA from energies = -3.52e-09
PBE from energies = 8.929017e-03
PBE from formula  = 8.929020e-03
PBEsol from energies = -2.760559e-02
PBEsol from formula  = -2.760559e-02
Weak-gradient f_sigma: total/exchange at s = 0.01
PBE largest magnitude = 1.9e-04
PBEsol range = -0.2257 to -0.2256
Explicit XC current of the wave, eV nm/ps per cell
PBE = 3.67596e-04
PBE exchange = 4.42714e-03
PBE correlation = -4.05955e-03
PBEsol = -3.75732e-04
PBE flux density = 4.4329e+08 W/m^2
PBE relative mesh shift = -3.3e-11
PBEsol relative mesh shift = -6.3e-11
mechanical current = 0.38698 eV nm/ps
PBE/mechanical = 0.0950 %
PBEsol/mechanical = -0.0971 %
rigid drift at peak speed, PBE = -4.6875e-03 eV nm/ps
undisplaced/rigid = -4.4e-16
in-phase pattern/wave = -9.4e-15
Model limits: PBE current relative to the value above
cloud width -10% = 5.645; +10% = 0.090
partial core (1 e, 0.040 nm), gradient part = 13.962
finite-amplitude correction = 0.89 %
Fermi energy = 11.65 eV; kT/E_F = 0.00222
phonon energy/kT at 300 K = 0.616
no test failed
```
